**Steady composition of a sputtered alloy with surface segregation**

The program examines a binary target with bulk fraction \(c\) of the segregating species A, component yields \(Y_A\) and \(Y_B\), erosion rate \(R\), and exchange rates \(k_{\rm up}\) and \(k_{\rm dn}\) between the first two layers. With emission from layer 1 only, \(x_1/(1-x_1)=[c/(1-c)]Y_B/Y_A\), while, if correlations between layers are neglected, \(x_2=(Rc+k_{\rm dn}x_1)/[R+k_{\rm up}(1-x_1)+k_{\rm dn}x_1]\). Assertions compare these formulas with time integration of 400 layers and with an atom-by-atom simulation using random vacancy filling; for filling within single columns, only the first-layer law is asserted. Further assertions cover the segregation ratio, the deep profile, the emitted surplus, the probe average, and controls with altered yields, segregation and transport. For the rough copper–nickel parameters, with the alloy treated as an ideal solution (which the real one is not at 600 K) and diffusion taken as uniform in depth, the output gives copper fractions of 0.40 in layer 1 and 0.060 in layer 2, with a surplus of 13.5 monolayers emitted during the transient. If 15% of each component yield is assigned to layer 2, the first-layer fraction rises to 0.46, so the simple yield law no longer holds for that layer alone.

## Numerical verification

```python
"""Steady sputtering of a binary alloy A-B when only the first layer is emitted.

Result under test: the first-layer fraction x1 of A obeys
    x1/(1-x1) = c/(1-c) * YB/YA
for any segregation strength, while the second-layer fraction is,
if correlations between layers are neglected,
    x2 = (R*c + k_dn*x1) / (R + k_up*(1-x1) + k_dn*x1).
c: bulk fraction of A; YA, YB: component yields (atoms per ion);
j: ions per surface site per second; R: monolayers eroded per second;
k_up, k_dn: exchange rates taking A from layer 2 to 1 and back;
K = k_up/k_dn = exp(dG/kT); w: exchange rate between deeper layers.
In the example A is Cu and B is Ni; its parameters are rough model values.
"""
import math
import random
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import minimize_scalar


def closed_form(c, ya, yb, j, k_up, k_dn):
    odds = c / (1 - c) * yb / ya
    x1 = odds / (1 + odds)
    erosion = j / (c / ya + (1 - c) / yb)
    speed = k_up * (1 - x1) + k_dn * x1
    x2_eq = k_dn * x1 / speed
    x2 = (erosion * c + speed * x2_eq) / (erosion + speed)
    return x1, x2, x2_eq, erosion, speed


def layer_rates(x, c, ya, yb, j, k_up, k_dn, w, share=0.0, mix=0.0):
    """Time derivatives of all layers and surplus emission rate of A.
    share: part of each component yield assigned to layer 2;
    mix: ballistic exchange rate for each pair of adjacent layers."""
    a1 = j * ya * (1 - share) * x[0]
    b1 = j * yb * (1 - share) * (1 - x[0])
    a2 = j * ya * share * x[1]
    b2 = j * yb * share * (1 - x[1])
    total = a1 + b1 + a2 + b2
    rise = ((a1 + b1) * x[1] + (k_up + mix) * x[1] * (1 - x[0])
            - (k_dn + mix) * x[0] * (1 - x[1]))
    below = np.append(x[2:], c)
    deep_flux = total * below + (w + mix) * (below - x[1:])
    change = np.empty_like(x)
    change[0] = rise - a1
    change[1] = deep_flux[0] - rise - a2
    change[2:] = deep_flux[1:] - deep_flux[:-1]
    return change, a1 + a2 - total * c


def steady_profile(n_layers, c, *args, **kwargs):
    """Newton solution of the stationary layer balances."""
    x = np.full(n_layers, c)
    for _ in range(25):
        f = layer_rates(x, c, *args, **kwargs)[0]
        if np.max(np.abs(f)) < 1e-12:
            break
        jac = np.empty((n_layers, n_layers))
        for i in range(n_layers):
            shifted = x.copy()
            shifted[i] += 1e-6
            jac[:, i] = (layer_rates(shifted, c, *args, **kwargs)[0] - f) / 1e-6
        x = x - np.linalg.solve(jac, f)
    f = layer_rates(x, c, *args, **kwargs)[0]
    assert np.max(np.abs(f)) < 1e-10
    assert np.all(x > 0) and np.all(x < 1)
    return x


def atom_simulation(straight, c, ya, yb, k_up, k_dn, w, seed):
    """Random events on explicit atoms (1 = A, 0 = B), with ya > yb.
    straight: vacancies and exchanges stay within one column;
    otherwise the partner site in the next layer is random."""
    rng = random.Random(seed)
    r = rng.random
    sites, depth = 1500, 10
    layers = [[int(r() < c) for _ in range(sites)] for _ in range(depth)]
    total = ya + k_up + w * (depth - 2)
    burn, duration = 15, 65
    events = int(total * sites * duration)
    start = int(total * sites * burn)
    sums, samples = [0, 0, 0], 0
    for event in range(events):
        u = r() * total
        p = int(r() * sites)
        if u < ya:
            if layers[0][p] or r() < yb / ya:
                for i in range(depth - 1):
                    q = p if straight else int(r() * sites)
                    layers[i][p] = layers[i + 1][q]
                    p = q
                layers[depth - 1][p] = int(r() < c)
        else:
            q = p if straight else int(r() * sites)
            if u < ya + k_up:
                i = 0
            else:
                i = min(1 + int((u - ya - k_up) / w), depth - 2)
            upper, lower = layers[i][p], layers[i + 1][q]
            if upper != lower and (i > 0 or lower or r() < k_dn / k_up):
                layers[i][p], layers[i + 1][q] = lower, upper
        if event >= start and event % sites == 0:
            samples += 1
            for i in range(3):
                sums[i] += sum(layers[i])
    return [s / (samples * sites) for s in sums]


# Example inputs: rough typical values for Cu-Ni under 1 keV argon
c = 0.5
ya, yb = 3.0, 2.0
temperature = 600.0          # K
dG = 0.15                    # eV
current = 10e-6              # A/cm2
lattice = 0.357              # nm
diffusion = 1e-15            # cm2/s, radiation-enhanced
probe_depth = 1.0            # nm
n_layers = 400

kT = const.k * temperature / const.e
K = math.exp(dG / kT)
spacing = lattice / math.sqrt(3)                          # (111) planes, nm
density = 4 / (math.sqrt(3) * (lattice * 1e-7) ** 2)     # sites per cm2
ion_flux = current / const.e
j = ion_flux / density
w = diffusion / (spacing * 1e-7) ** 2
k_up, k_dn = w, w / K
x1, x2, x2_eq, R, S = closed_form(c, ya, yb, j, k_up, k_dn)
g = w / (R + w)

# Segregation odds ratio from direct minimisation of the free energy


def two_layer_energy(x):
    y = 1.0 - x
    mixing = sum(z * math.log(z) + (1 - z) * math.log(1 - z) for z in (x, y))
    return -dG / kT * x + mixing


best = minimize_scalar(two_layer_energy, bounds=(1e-6, 1 - 1e-6),
                       method="bounded", options={"xatol": 1e-10}).x
ratio_min = (best / (1 - best)) / ((1 - best) / best)
assert abs(ratio_min / K - 1) < 1e-4

# Explicit atoms; tolerance is several times the sampling error
mc_args = (0.5, 1.5, 1.0, 2.0, 0.5, 1.5)
mc_random = atom_simulation(False, *mc_args, seed=7)
mc_straight = atom_simulation(True, *mc_args, seed=11)
m1, m2, _, mR, _ = closed_form(0.5, 1.5, 1.0, 1.0, 2.0, 0.5)
m3 = 0.5 + (m2 - 0.5) * 1.5 / (mR + 1.5)
assert max(abs(a - b) for a, b in zip(mc_random, (m1, m2, m3))) < 0.012
assert abs(mc_straight[0] - m1) < 0.012

# Transient from an annealed target with an equilibrium first layer
x1_start = K * c / (1 - c + K * c)
initial = np.full(n_layers + 1, c)
initial[0], initial[-1] = x1_start, 0.0
base = (ya, yb, j, k_up, k_dn, w)


def evolve(t, state):
    change, surplus_rate = layer_rates(state[:-1], c, *base)
    return np.append(change, surplus_rate)


run = solve_ivp(evolve, (0, 3e4), initial, method="BDF",
                rtol=1e-7, atol=1e-10, dense_output=True)
assert run.success
profile = run.y[:-1, -1]
index = np.arange(2, 60)
assert abs(profile[0] - x1) < 2e-5 and abs(profile[1] - x2) < 2e-5
assert np.max(np.abs(profile[1:59] - c - (x2 - c) * g ** (index - 2))) < 1e-4
surplus = (x1_start - c) + (c - x1) + (c - x2) * (1 + w / R)
assert abs(run.y[-1, -1] / surplus - 1) < 1e-3


def emitted_share(time):
    top = run.sol(time)[0]
    return ya * top / (ya * top + yb * (1 - top))


times = (0, 10, 100, 1000)
shares = [emitted_share(t) for t in times]
assert min(shares[:3]) > c and abs(emitted_share(3e4) - c) < 2e-5

# Composition reported by an exponentially weighted electron probe
q = math.exp(-spacing / probe_depth)
apparent = (1 - q) * x1 + q * (c + (x2 - c) * (1 - q) / (1 - q * g))
explicit = (1 - q) * np.sum(q ** np.arange(n_layers) * profile)
assert abs(apparent - explicit) < 1e-4

# Controls separating yield, segregation and transport
slow_deep = steady_profile(200, c, ya, yb, j, k_up, k_dn, 0.2 * w)
assert abs(slow_deep[0] - x1) < 1e-5 and abs(slow_deep[1] - x2) < 1e-5
no_seg = steady_profile(n_layers, c, ya, yb, j, w, w, w)
assert abs(no_seg[0] - x1) < 1e-5 and no_seg[1] > x2
equal = steady_profile(n_layers, c, 2.4, 2.4, j, k_up, k_dn, w)
assert abs(equal[0] - c) < 1e-5 and equal[1] < c
weak = steady_profile(n_layers, c, 1.5, 3.0, j, w, w / 1.5, w)
assert weak[0] > weak[1] > c
critical = R * (c - x1) / (S * (x1 - x2_eq))
for factor, sign in ((0.5, 1), (2.0, -1)):
    f = factor * critical
    trial = steady_profile(200, c, ya, yb, j, f * k_up, f * k_dn, 0.2 * w)
    assert sign * (trial[1] - trial[0]) > 0 and trial[1] < c

# Effects left out of the main model
share = 0.15
two_layer = steady_profile(n_layers, c, *base, share=share)
assert abs((1 - share) * two_layer[0] + share * two_layer[1] - x1) < 1e-5
assert two_layer[0] > x1 + 0.01
relocations = 5.0
mix = relocations * j
mixed = steady_profile(n_layers, c, *base, mix=mix)
mixed_formula = closed_form(c, ya, yb, j, k_up + mix, k_dn + mix)
assert abs(mixed[0] - x1) < 1e-5 and abs(mixed[1] - mixed_formula[1]) < 1e-5
x1_yield = closed_form(c, 1.2 * ya, yb, j, k_up, k_dn)[0]
x2_weak, x2_strong = [
    closed_form(c, ya, yb, j, w, w * math.exp(-energy / kT))[1]
    for energy in (dG - 0.05, dG + 0.05)]

print(f"bulk Cu fraction: {c:.2f}")
print(f"component yields Cu, Ni: {ya:.1f}, {yb:.1f} atoms/ion")
print(f"temperature: {temperature:.0f} K; kT: {kT:.5f} eV")
print(f"segregation free energy: {dG:.2f} eV; K: {K:.2f}")
print(f"K from free-energy minimum: {ratio_min:.2f}")
print(f"ion current density: {current*1e6:.1f} uA/cm2")
print(f"ion flux: {ion_flux:.3e} ions/cm2/s")
print(f"lattice parameter: {lattice:.3f} nm; layer spacing: {spacing:.4f} nm")
print(f"site density: {density:.3e} sites/cm2")
print(f"ions per site, j: {j:.5f} 1/s")
print(f"diffusion coefficient: {diffusion:.1e} cm2/s")
print(f"deep exchange rate w: {w:.3f} 1/s")
print(f"exchange rates k_up, k_dn: {k_up:.3f}, {k_dn:.4f} 1/s")
print(f"steady total yield: {R/j:.3f} atoms/ion")
print(f"erosion rate R: {R:.5f} monolayers/s = {R*spacing:.5f} nm/s")
print(f"exchange relaxation rate S: {S:.3f} 1/s; S/R: {S/R:.2f}")
print(f"steady x1, formula and time integration: {x1:.5f}, {profile[0]:.5f}")
print(f"fast-exchange x2: {x2_eq:.5f}")
print(f"steady x2, formula and time integration: {x2:.5f}, {profile[1]:.5f}")
print(f"layer ratio g: {g:.5f}; w/R: {w/R:.2f}")
print(f"layer fractions x3, x10, x30: {profile[2]:.4f}, "
      f"{profile[9]:.4f}, {profile[29]:.4f}")
print(f"D/v: {spacing*w/R:.3f} nm")
print(f"exact decay length: {-spacing/math.log(g):.3f} nm")
print(f"relaxation scale 4D/v^2: {4*w/R**2:.0f} s")
print(f"annealed first-layer Cu fraction: {x1_start:.4f}")
for time, value in zip(times, shares):
    print(f"Cu share of emitted atoms at {time} s: {value:.4f}")
print(f"Cu surplus, formula: {surplus:.3f} monolayers")
print(f"Cu surplus, time integration: {run.y[-1,-1]:.3f} monolayers")
print(f"probe depth: {probe_depth:.1f} nm; apparent Cu fraction: {apparent:.4f}")
print(f"no segregation, x1 and x2: {no_seg[0]:.4f}, {no_seg[1]:.4f}")
print(f"equal yields 2.4, x1 and x2: {equal[0]:.4f}, {equal[1]:.4f}")
print(f"K=1.5, YA=1.5, YB=3, x1 and x2: {weak[0]:.4f}, {weak[1]:.4f}")
print(f"exchange slowing factor where x2=x1: {critical:.4f}")
print("atom simulation: YA=1.5, YB=1, k_up=2, k_dn=0.5, w=1.5 (j=1)")
print(f"its formula x1, x2, x3: {m1:.4f}, {m2:.4f}, {m3:.4f}")
print("random filling x1, x2, x3: " + ", ".join(f"{v:.4f}" for v in mc_random))
print(f"straight filling x1, x2: {mc_straight[0]:.4f}, {mc_straight[1]:.4f}")
print(f"layer-2 share of component yields {share:.2f}, x1 and x2: "
      f"{two_layer[0]:.4f}, {two_layer[1]:.4f}")
print(f"ballistic exchanges per ion and layer pair: {relocations:.0f}; rate: {mix:.4f} 1/s")
print(f"with ballistic exchange, x1 and x2: {mixed[0]:.4f}, {mixed[1]:.4f}")
print(f"Cu yield raised by 20 percent, x1: {x1_yield:.4f}")
print(f"x2 for dG = {dG-0.05:.2f}, {dG+0.05:.2f} eV: "
      f"{x2_weak:.4f}, {x2_strong:.4f}")
print("verified")
```

Printed output:

```
bulk Cu fraction: 0.50
component yields Cu, Ni: 3.0, 2.0 atoms/ion
temperature: 600 K; kT: 0.05170 eV
segregation free energy: 0.15 eV; K: 18.19
K from free-energy minimum: 18.19
ion current density: 10.0 uA/cm2
ion flux: 6.242e+13 ions/cm2/s
lattice parameter: 0.357 nm; layer spacing: 0.2061 nm
site density: 1.812e+15 sites/cm2
ions per site, j: 0.03445 1/s
diffusion coefficient: 1.0e-15 cm2/s
deep exchange rate w: 2.354 1/s
exchange rates k_up, k_dn: 2.354, 0.1294 1/s
steady total yield: 2.400 atoms/ion
erosion rate R: 0.08267 monolayers/s = 0.01704 nm/s
exchange relaxation rate S: 1.464 1/s; S/R: 17.71
steady x1, formula and time integration: 0.40000, 0.40000
fast-exchange x2: 0.03535
steady x2, formula and time integration: 0.06018, 0.06018
layer ratio g: 0.96607; w/R: 28.47
layer fractions x3, x10, x30: 0.0751, 0.1663, 0.3327
D/v: 5.869 nm
exact decay length: 5.971 nm
relaxation scale 4D/v^2: 1378 s
annealed first-layer Cu fraction: 0.9479
Cu share of emitted atoms at 0 s: 0.9647
Cu share of emitted atoms at 10 s: 0.9186
Cu share of emitted atoms at 100 s: 0.8060
Cu share of emitted atoms at 1000 s: 0.5311
Cu surplus, formula: 13.511 monolayers
Cu surplus, time integration: 13.512 monolayers
probe depth: 1.0 nm; apparent Cu fraction: 0.1697
no segregation, x1 and x2: 0.4000, 0.4034
equal yields 2.4, x1 and x2: 0.5000, 0.0801
K=1.5, YA=1.5, YB=3, x1 and x2: 0.6667, 0.5688
exchange slowing factor where x2=x1: 0.0155
atom simulation: YA=1.5, YB=1, k_up=2, k_dn=0.5, w=1.5 (j=1)
its formula x1, x2, x3: 0.4000, 0.3077, 0.3932
random filling x1, x2, x3: 0.4010, 0.3080, 0.3929
straight filling x1, x2: 0.4009, 0.3092
layer-2 share of component yields 0.15, x1 and x2: 0.4581, 0.0707
ballistic exchanges per ion and layer pair: 5; rate: 0.1722 1/s
with ballistic exchange, x1 and x2: 0.4000, 0.0942
Cu yield raised by 20 percent, x1: 0.3571
x2 for dG = 0.10, 0.20 eV: 0.1088, 0.0403
verified
```
